# Gradient coefficient of a ferroelectric from its domain-wall energy and width: a numerical check

```python
"""Gradient coefficient of a ferroelectric from its 180-degree wall.

Result under test: g = 3 sigma delta / (4 P0^2) for the energy density
  g (dP/dx)^2 / 2 + W (1 - P^2/P0^2)^2,   wall P = P0 tanh(x/delta).
sigma: wall energy per area, P0: domain polarization, delta: half-width,
W: local energy density at P = 0 above the domains, p = P/P0.
Also sized: sextic term (kappa), lattice, elasticity, thermal wandering.
"""
import numpy as np
import sympy as sp
from scipy.constants import e as q_e, epsilon_0, k as k_B
from scipy.integrate import quad, simpson, solve_bvp
from scipy.optimize import brentq, curve_fit

sigma = 0.132          # J/m^2
P0 = 0.75              # C/m^2
delta = 0.40e-9        # m
nm = 1e-9


def infer_g(energy, width, pol):
    return 3 * energy * width / (4 * pol**2)


g = infer_g(sigma, delta, P0)
W = 3 * sigma / (8 * delta)
alpha = -4 * W / P0**2
beta = 4 * W / P0**4


# ---- wall found numerically from the energy density, no tanh put in ----
def local_energy(p, depth, kappa):
    return depth * (1 - p**2)**2 * (1 + kappa * p**2)


def solve_wall(g_in, depth, kappa):
    """Return energy, central-slope half-width, gradient share, x, p."""
    scale = nm**2 / (g_in * P0**2)

    def rhs(x, y):
        p = y[0]
        slope = depth * (-4 * p * (1 - p**2) * (1 + kappa * p**2)
                         + 2 * kappa * p * (1 - p**2)**2)
        return np.vstack([y[1], slope * scale])

    def ends(left, right):
        return np.array([left[0], right[0] - 1])

    length = 8 * delta / nm
    mesh = np.linspace(0, length, 401)
    ramp = np.minimum(mesh / 0.8, 1.0)
    start = np.vstack([ramp, np.gradient(ramp, mesh)])
    sol = solve_bvp(rhs, ends, mesh, start, tol=1e-8, max_nodes=20000)
    assert sol.success
    x = np.linspace(0, length, 8001)
    p, dp = sol.sol(x)
    grad = 2 * simpson(g_in * P0**2 * (dp / nm)**2 / 2, x=x) * nm
    loc = 2 * simpson(local_energy(p, depth, kappa), x=x) * nm
    return grad + loc, nm / dp[0], grad / (grad + loc), x, p


E_num, d_num, share, x_num, p_num = solve_wall(g, W, 0.0)
assert abs(E_num / sigma - 1) < 1e-5
assert abs(d_num / delta - 1) < 1e-5
assert abs(share - 0.5) < 1e-5
assert np.max(np.abs(p_num - np.tanh(x_num * nm / delta))) < 1e-5
half_rise = brentq(lambda x: np.interp(x, x_num, p_num) - 0.8, 0.01, 2.0)
rise_width = 2 * half_rise
assert abs(rise_width * nm / (2 * delta * np.arctanh(0.8)) - 1) < 1e-4


# ---- other profiles with the same ends must cost more ----
def trial_energy(width_nm, shape):
    x = np.linspace(-40, 40, 40001)
    if shape == "tanh":
        p = np.tanh(x / width_nm)
    else:
        p = x / np.sqrt(x**2 + width_nm**2)
    dp = np.gradient(p, x) / nm
    density = g * P0**2 * dp**2 / 2 + local_energy(p, W, 0.0)
    return simpson(density, x=x) * nm


E_narrow = trial_energy(0.2, "tanh")
E_wide = trial_energy(0.8, "tanh")
E_algebraic = min(trial_energy(w, "root") for w in np.linspace(.2, 1, 41))
assert min(E_narrow, E_wide, E_algebraic) > sigma * 1.001

# ---- rounding of the inputs ----
corners = [infer_g(sigma + i * 0.0005, delta + j * 0.005 * nm,
                   P0 + m * 0.005)
           for i in (-1, 1) for j in (-1, 1) for m in (-1, 1)]


# ---- small-signal susceptibility along P ----
def polarization_at(field):
    return brentq(lambda P: alpha * P + beta * P**3 - field,
                  0.9 * P0, 1.1 * P0, xtol=1e-15)


step = 1e5
chi_num = (polarization_at(step) - polarization_at(-step)) / (2 * step)
chi_num /= epsilon_0
chi = delta**2 / (4 * g * epsilon_0)
assert abs(chi_num / chi - 1) < 1e-5

# ---- sextic term ----
kappa = 0.6


def shape_integral(kap):
    return quad(lambda p: (1 - p**2) * np.sqrt(1 + kap * p**2), -1, 1)[0]


assert abs(sigma * delta / (P0**2 * shape_integral(0.0)) / g - 1) < 1e-10
g_sextic = sigma * delta / (P0**2 * shape_integral(kappa))
W_sextic = g_sextic * P0**2 / (2 * delta**2)
E_sex, d_sex, _, _, _ = solve_wall(g_sextic, W_sextic, kappa)
assert abs(E_sex / sigma - 1) < 1e-5
assert abs(d_sex / delta - 1) < 1e-5


# ---- lattice: one dipole per cell, spacing h in units of delta ----
def relaxed_chain(h, between_sites):
    """Odd wall; right half solved. Energy in units of g P0^2/delta."""
    n = int(14 / h)
    x = (np.arange(n) + (0.5 if between_sites else 1.0)) * h
    p = np.tanh(x)
    for _ in range(60):
        left = np.r_[-p[0] if between_sites else 0.0, p[:-1]]
        right = np.r_[p[1:], 1.0]
        force = (2 * p - left - right) / h - 2 * h * p * (1 - p**2)
        if np.max(np.abs(force)) < 1e-12:
            break
        diag = 2 / h - 2 * h * (1 - 3 * p**2)
        if between_sites:
            diag[0] += 1 / h
        off = -np.ones(n - 1) / h
        hess = np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)
        p = p - np.linalg.solve(hess, force)
    assert np.max(np.abs(force)) < 1e-10
    energy = h * np.sum((1 - p**2)**2)
    energy += np.sum(np.diff(np.r_[p, 1.0])**2) / h
    if between_sites:
        energy += (2 * p[0])**2 / (2 * h)
    else:
        energy += h / 2 + p[0]**2 / h
    return energy, x, p


h_fine = 0.1
for centre in (True, False):
    shift = relaxed_chain(h_fine, centre)[0] / (4 / 3) - 1
    assert abs(shift / (-h_fine**2 / 30) - 1) < 0.02

cell_a = 0.39 * nm      # rough cell edge along the wall normal
h = cell_a / delta
E_between, x_ch, p_ch = relaxed_chain(h, True)
E_on, _, _ = relaxed_chain(h, False)
unit = g * P0**2 / delta
fit_width = curve_fit(lambda x, w: np.tanh(x / w), x_ch, p_ch, p0=[1.0])[0][0]
g_back = infer_g(E_between * unit, fit_width * delta, P0)

# ---- elasticity: in-plane strain fixed, normal strain relaxed ----
C11, C12, qn, qz, P, Ps, X = sp.symbols("C11 C12 qn qz P Ps X")
ex = X - qn * P**2
ey = qn * (Ps**2 - P**2)
ez = qz * (Ps**2 - P**2)
elastic = (C11 * (ex**2 + ey**2 + ez**2) / 2
           + C12 * (ex * ey + ey * ez + ez * ex))
X_best = sp.solve(sp.diff(elastic, X), X)[0]
relaxed = sp.factor(sp.simplify(elastic.subs(X, X_best)))
ratio = sp.simplify(relaxed / (Ps**2 - P**2)**2)
assert sp.simplify(sp.diff(ratio, P)) == 0
assert sp.simplify(sp.diff(ratio, Ps)) == 0
strain_along, strain_across = 0.05, -0.015      # rough
stiff11, stiff12 = 135e9, 58e9                  # Pa, rough
W_elastic = float(relaxed.subs({C11: stiff11, C12: stiff12, P: 0, Ps: P0,
                                qn: strain_across / P0**2,
                                qz: strain_along / P0**2}))

# ---- thermal wandering of the wall as an elastic membrane ----
T = 300.0


def mode_sum(n):
    """Mean square height in units of k_B T / sigma, n x n cells."""
    c = 2 - 2 * np.cos(2 * np.pi * np.arange(n) / n)
    lam = (c[:, None] + c[None, :]).ravel()[1:]
    return np.sum(1 / lam) / n**2


n_test = 12
ring = 2 * np.eye(n_test) - np.roll(np.eye(n_test), 1, axis=0)
ring -= np.roll(np.eye(n_test), -1, axis=0)
membrane = np.kron(ring, np.eye(n_test)) + np.kron(np.eye(n_test), ring)
covariance = np.linalg.pinv(membrane, rcond=1e-10)
assert abs(covariance[0, 0] / mode_sum(n_test) - 1) < 1e-8
n_cells = 100
wander2 = k_B * T / sigma * mode_sum(n_cells)
second_moment = quad(lambda u: u**2 / (2 * np.cosh(u)**2), -30, 30,
                     points=[0])[0]
assert abs(second_moment - np.pi**2 / 12) < 1e-8
blurred = np.sqrt(delta**2 + wander2 / second_moment)

# ---- output ----
print(f"wall energy sigma = {sigma:.3f} J/m^2")
print(f"polarization P0 = {P0:.2f} C/m^2")
print(f"tanh half-width delta = {delta/nm:.2f} nm")
print(f"gradient coefficient g = {g:.3e} J m^3/C^2")
print(f"g converted = {g*q_e/nm**3:.5f} eV nm^3/e^2")
print(f"g range from input rounding, low = {min(corners):.2e} J m^3/C^2")
print(f"g range from input rounding, high = {max(corners):.2e} J m^3/C^2")
print(f"g if 0.40 nm were the full width 2 delta = "
      f"{infer_g(sigma, delta/2, P0):.2e} J m^3/C^2")
print(f"local barrier W = {W:.4e} J/m^3")
print(f"alpha = {alpha:.3e} J m/C^2")
print(f"beta = {beta:.3e} J m^5/C^4")
print(f"numerical wall: energy = {E_num:.5f} J/m^2")
print(f"numerical wall: half-width = {d_num/nm:.5f} nm")
print(f"numerical wall: gradient share of energy = {share:.5f}")
print(f"10-90 % rise width = {rise_width:.3f} nm")
print(f"trial tanh, half-width 0.2 nm: energy = {E_narrow:.4f} J/m^2")
print(f"trial tanh, half-width 0.8 nm: energy = {E_wide:.4f} J/m^2")
print(f"best x/sqrt(x^2+w^2) trial: energy = {E_algebraic:.4f} J/m^2")
print(f"susceptibility along P = {chi:.1f} (units of eps0)")
print(f"sextic parameter kappa = {kappa:.1f}")
print(f"sextic: shape integral I = {shape_integral(kappa):.4f}")
print(f"sextic: g = {g_sextic:.3e} J m^3/C^2")
print(f"sextic: change of g at fixed energy and central slope = {100*(g_sextic/g-1):.1f} %")
print(f"lattice: cell edge (rough) = {cell_a/nm:.2f} nm")
print(f"lattice: spacing/half-width = {h:.3f}")
print(f"lattice: leading energy shift = {-100*h**2/30:.2f} %")
print(f"lattice: relaxed energy shift, between sites = "
      f"{100*(E_between*0.75-1):.2f} %")
print(f"lattice: relaxed energy shift, on site = {100*(E_on*0.75-1):.2f} %")
print(f"lattice: on-site minus between-sites energy = "
      f"{1e3*(E_on-E_between)*unit:.3f} mJ/m^2")
print(f"lattice: fitted half-width, between sites = {fit_width*delta/nm:.4f} nm")
print(f"lattice: error of g inferred from chain, between sites = {100*(g_back/g-1):.2f} %")
print(f"elastic: strain along P (rough) = {strain_along:.3f}")
print(f"elastic: strain across P (rough) = {strain_across:.3f}")
print(f"elastic: C11 (rough) = {stiff11/1e9:.0f} GPa")
print(f"elastic: C12 (rough) = {stiff12/1e9:.0f} GPa")
print(f"elastic: energy density at P = 0 = {W_elastic:.2e} J/m^3")
print(f"elastic: ratio to W = {W_elastic/W:.2f}")
print(f"thermal: temperature = {T:.0f} K")
print(f"thermal: wall patch edge = {n_cells} cells")
print(f"thermal: rms wandering, free periodic patch, small slopes = "
      f"{np.sqrt(wander2)/nm:.3f} nm")
print(f"thermal: variance-matched half-width after blurring = {blurred/nm:.3f} nm")
print(f"thermal: resulting excess in g = {100*(blurred/delta-1):.1f} %")
print("all tests passed")
```

Printed output:

```
wall energy sigma = 0.132 J/m^2
polarization P0 = 0.75 C/m^2
tanh half-width delta = 0.40 nm
gradient coefficient g = 7.040e-11 J m^3/C^2
g converted = 0.01128 eV nm^3/e^2
g range from input rounding, low = 6.83e-11 J m^3/C^2
g range from input rounding, high = 7.25e-11 J m^3/C^2
g if 0.40 nm were the full width 2 delta = 3.52e-11 J m^3/C^2
local barrier W = 1.2375e+08 J/m^3
alpha = -8.800e+08 J m/C^2
beta = 1.564e+09 J m^5/C^4
numerical wall: energy = 0.13200 J/m^2
numerical wall: half-width = 0.40000 nm
numerical wall: gradient share of energy = 0.50000
10-90 % rise width = 0.879 nm
trial tanh, half-width 0.2 nm: energy = 0.1650 J/m^2
trial tanh, half-width 0.8 nm: energy = 0.1650 J/m^2
best x/sqrt(x^2+w^2) trial: energy = 0.1347 J/m^2
susceptibility along P = 64.2 (units of eps0)
sextic parameter kappa = 0.6
sextic: shape integral I = 1.4089
sextic: g = 6.662e-11 J m^3/C^2
sextic: change of g at fixed energy and central slope = -5.4 %
lattice: cell edge (rough) = 0.39 nm
lattice: spacing/half-width = 0.975
lattice: leading energy shift = -3.17 %
lattice: relaxed energy shift, between sites = -5.25 %
lattice: relaxed energy shift, on site = -2.39 %
lattice: on-site minus between-sites energy = 3.773 mJ/m^2
lattice: fitted half-width, between sites = 0.3294 nm
lattice: error of g inferred from chain, between sites = -21.96 %
elastic: strain along P (rough) = 0.050
elastic: strain across P (rough) = -0.015
elastic: C11 (rough) = 135 GPa
elastic: C12 (rough) = 58 GPa
elastic: energy density at P = 0 = 1.25e+08 J/m^3
elastic: ratio to W = 1.01
thermal: temperature = 300 K
thermal: wall patch edge = 100 cells
thermal: rms wandering, free periodic patch, small slopes = 0.157 nm
thermal: variance-matched half-width after blurring = 0.436 nm
thermal: resulting excess in g = 8.9 %
all tests passed
```
